# The average structure $r_z$ and its isotope dependence

## Premises and notation

- One Born–Oppenheimer potential $V$ serves all isotopologues. The molecule is isolated, and its atoms are point masses.
- Displacements refer to the Eckart frame. Its axes $\xi,\eta=A,B,C$ are the principal axes at equilibrium, with moments $I_\xi$. Symmetry keeps the effective rotational Hamiltonian diagonal on these axes, as $C_{2v}$ does.
- Unless stated otherwise, the molecule is nonlinear and its modes are nondegenerate and free of resonances.
- Rotational constants are energies, $B_e^\xi=\hbar^2/2I_\xi$, and $J_\xi$ is in units of $\hbar$. Tables give $B/hc$.
- Mean-square amplitudes are proportional to $\hbar$. Corrections to lengths, angles and rotational constants are kept to first order in $\hbar$ relative to the equilibrium values.

With mass-weighted normal coordinates $Q_i$, momenta $P_i$ and angular frequencies $\omega_i$,

$$V=\tfrac12\sum_i\omega_i^2Q_i^2+\tfrac16\sum_{ijk}\phi_{ijk}Q_iQ_jQ_k+\dots$$

The sums are unrestricted and $\phi_{ijk}$ is symmetric. Watson's Hamiltonian is

$$H=\tfrac12\sum_{\xi\eta}\mu_{\xi\eta}(\hbar J_\xi-\pi_\xi)(\hbar J_\eta-\pi_\eta)+\tfrac12\sum_iP_i^2+V-\frac{\hbar^2}{8}\sum_\xi\mu_{\xi\xi},\tag{1}$$

$$\pi_\xi=\sum_{i<j}\zeta_{ij}^\xi(Q_iP_j-Q_jP_i),\qquad \mu=\Lambda^{-1}I_e\Lambda^{-1},\qquad \Lambda=I_e+\tfrac12\sum_iD_iQ_i.\tag{2}$$

Here $\pi_\xi$ is the vibrational angular momentum, $\zeta_{ij}^\xi$ are the Coriolis constants, $I_e$ is the equilibrium inertia tensor, and $D_i$ is the derivative of the inertia tensor with respect to $Q_i$ at equilibrium. The coefficient of $J_\xi^2$ in the vibrational state $v$ defines the constants $\alpha$:

$$B_v^\xi=B_e^\xi-\sum_i\alpha_i^\xi\left(v_i+\tfrac12\right).\tag{3}$$

The **$r_z$ structure** has the nuclei at their mean positions in the ground state. Its rigid-rotor constants are $B_z^\xi$.

## Problem 1. Mean positions

Find $\langle Q_j\rangle$ in a vibrational state with $J=0$.

**Solution.** In a stationary state $\langle[H,P_j]\rangle=0$, so $\langle\partial H/\partial Q_j\rangle=0$. The terms $\mu\pi\pi$ and $\hbar^2\mu$ of (1) are of order $\hbar^2$. At first order the mean force vanishes:

$$\omega_j^2\langle Q_j\rangle+\tfrac12\sum_{ik}\phi_{ijk}\langle Q_iQ_k\rangle=0.$$

Insert the harmonic averages $\langle Q_iQ_k\rangle=\delta_{ik}\hbar(v_i+\frac12)/\omega_i$:

$$\langle Q_j\rangle=-\frac{\hbar}{2\omega_j^2}\sum_i\frac{\phi_{iij}}{\omega_i}\left(v_i+\tfrac12\right).\tag{4}$$

Thus $\langle Q_j\rangle$ and $\langle Q_j^2\rangle$ are of the same order in $\hbar$. Since $Q_i^2$ is totally symmetric, $\phi_{iij}$ vanishes unless $Q_j$ is totally symmetric. The average structure keeps the point group of the isotopologue, which consists of the symmetry operations of the equilibrium structure that map each nucleus onto one of the same isotope.

For the ground state write $\sigma_i=\langle Q_i^2\rangle_0=\hbar/2\omega_i$.

## Problem 2. Harmonic and cubic parts of $\alpha$

Average the term $\frac12\hbar^2\mu_{\xi\xi}J_\xi^2$ over the states of Problem 1.

**Solution.** Put $E=\frac12\sum_iI_e^{-1/2}D_iI_e^{-1/2}Q_i$. Then (2) reads $\mu=I_e^{-1/2}(1+E)^{-2}I_e^{-1/2}$, and $(1+E)^{-2}=1-2E+3E^2-\dots$ gives

$$\tfrac12\hbar^2\mu_{\xi\xi}=B_e^\xi\left[1-\sum_j\frac{D_j^{\xi\xi}}{I_\xi}Q_j+\frac34\sum_{ij\eta}\frac{D_i^{\xi\eta}D_j^{\xi\eta}}{I_\xi I_\eta}Q_iQ_j\right].\tag{5}$$

Average the quadratic term harmonically and the linear term with (4). Comparison with (3) gives two contributions:

$$\alpha_i^{\xi,\mathrm h}=-\frac{3\hbar B_e^\xi}{4I_\xi\omega_i}\sum_\eta\frac{(D_i^{\xi\eta})^2}{I_\eta},\qquad \alpha_i^{\xi,\mathrm{cub}}=-\frac{\hbar B_e^\xi}{2I_\xi\omega_i}\sum_j\frac{D_j^{\xi\xi}\phi_{iij}}{\omega_j^2}.\tag{6}$$

Taken in second order, the linear term gives operators quartic in $J$. These are centrifugal distortion and are not counted in $B_v$.

## Problem 3. Coriolis part of $\alpha$

Find the contribution of the cross term $-\Omega\pi_\xi$ of (1), where $\Omega=\hbar J_\xi/I_\xi$.

**Solution.** The vibrational wavefunctions are real, so $\langle\pi_\xi\rangle=0$ and the term enters in second order. For one pair of modes, with $\zeta=\zeta_{ij}^\xi$, ladder operators give

$$|\langle v_i+1,v_j-1|\pi_\xi|v_i,v_j\rangle|^2=\frac{\hbar^2\zeta^2(\omega_i+\omega_j)^2}{4\omega_i\omega_j}(v_i+1)v_j,$$

$$|\langle v_i+1,v_j+1|\pi_\xi|v_i,v_j\rangle|^2=\frac{\hbar^2\zeta^2(\omega_i-\omega_j)^2}{4\omega_i\omega_j}(v_i+1)(v_j+1).$$

Include the two opposite transitions and divide by the energy differences:

$$E^{(2)}=\frac{\hbar\Omega^2\zeta^2}{4\omega_i\omega_j}\left[\frac{(\omega_i+\omega_j)^2}{\omega_i-\omega_j}(v_i-v_j)-\frac{(\omega_i-\omega_j)^2}{\omega_i+\omega_j}(v_i+v_j+1)\right].$$

In the bracket the coefficient of $v_i+\frac12$ is $2\omega_j(3\omega_i^2+\omega_j^2)/(\omega_i^2-\omega_j^2)$. With $\Omega^2=2B_e^\xi J_\xi^2/I_\xi$,

$$\alpha_i^{\xi,\mathrm{Cor}}=-\frac{\hbar B_e^\xi}{I_\xi\omega_i}\sum_{j\ne i}(\zeta_{ij}^\xi)^2\,\frac{3\omega_i^2+\omega_j^2}{\omega_i^2-\omega_j^2}.\tag{7}$$

The full constant is $\alpha=\alpha^{\mathrm h}+\alpha^{\mathrm{Cor}}+\alpha^{\mathrm{cub}}$.

## Problem 4. $B_z$ without cubic constants

Show that the cubic part of $\alpha$ describes the move of the nuclei to their mean positions. Express $B_z$ through the ground-state constant $B_0$.

**Solution.** Cartesian displacements are linear in the $Q_j$, so the mean positions are the configuration $Q_j=\langle Q_j\rangle_0$. Its moments are

$$I_z^\xi=I_\xi+\sum_jD_j^{\xi\xi}\langle Q_j\rangle_0,$$

because products $\langle Q_i\rangle\langle Q_j\rangle$ are of order $\hbar^2$. Invert, then use (4) and (6):

$$B_z^\xi-B_e^\xi=-\frac{B_e^\xi}{I_\xi}\sum_jD_j^{\xi\xi}\langle Q_j\rangle_0=-\tfrac12\sum_i\alpha_i^{\xi,\mathrm{cub}}.\tag{8}$$

Subtract $B_0^\xi-B_e^\xi=-\frac12\sum_i\alpha_i^\xi$. The cubic constants cancel:

$$\boxed{B_z^\xi=B_0^\xi+\tfrac12\sum_id_i\left(\alpha_i^{\xi,\mathrm h}+\alpha_i^{\xi,\mathrm{Cor}}\right)}\tag{9}$$

Here $d_i=1$ for a nondegenerate mode. A $d_i$-fold degenerate mode enters the ground-state sums once per component, and $\alpha_i$ then means the average over its components. Pairs within such a mode are omitted from (7), since their matrix element out of the ground state contains $\omega_i-\omega_j=0$.

For the Coriolis sum take $E^{(2)}$ at $v_i=v_j=0$. In terms of the $\sigma_i$, with each component counted,

$$B_z^\xi=B_0^\xi-\frac{B_e^\xi}{I_\xi}(\epsilon_\xi-\Gamma_\xi),\qquad \epsilon_\xi=\frac34\sum_{i\eta}\frac{(D_i^{\xi\eta})^2}{I_\eta}\sigma_i,\qquad \Gamma_\xi=\sum_{i<j}(\zeta_{ij}^\xi)^2\frac{(\sigma_i-\sigma_j)^2}{\sigma_i+\sigma_j}.\tag{10}$$

With $I_0^\xi=\hbar^2/2B_0^\xi$ this is $I_z^\xi=I_0^\xi+\epsilon_\xi-\Gamma_\xi$. Three consequences:

- The correction is fixed by masses, geometry and the quadratic force field.
- The denominators $\omega_i-\omega_j$ of (7) cancel in the ground-state sum.
- The correction is already of order $\hbar$. Evaluating it with a ground-state geometry in place of the unknown equilibrium geometry changes it at order $\hbar^2$.

## Problem 5. One bond and its isotope shift

The relative displacement of two bonded nuclei has the component $\rho$ along the equilibrium bond and $w$ across it. Define

$$u_0^2=\langle\rho^2\rangle_0,\qquad K_0=\frac{\langle w^2\rangle_0}{2r_e}.$$

The bond has the Morse potential $V_M=(f/2a^2)(1-e^{-a\Delta r})^2$, with $\Delta r=r-r_e$. Premise: the other terms of the Hamiltonian put no mean tension on the bond, so that $\langle dV_M/dr\rangle_0=0$. Find $r_z$.

**Solution.** The instantaneous length is

$$r=\sqrt{(r_e+\rho)^2+w^2}=r_e+\rho+\frac{w^2}{2r_e}+\dots$$

The distance between the mean positions is $r_z=r_e+\langle\rho\rangle_0$, since $\langle w\rangle_0^2$ is of order $\hbar^2$. The mean distance is therefore $\langle r\rangle_0=r_z+K_0$.

The expansion $dV_M/dr=f\Delta r-\frac32fa\,\Delta r^2+\dots$ and the premise give $\langle\Delta r\rangle_0=\frac32au_0^2$. Hence

$$\boxed{r_z=r_e+\tfrac32au_0^2-K_0}\tag{11}$$

Both $r_e$ and $a$ belong to $V$ and do not depend on the masses. With $\delta$ for the heavier minus the lighter isotopologue,

$$\boxed{\delta r_z=\tfrac32a\,\delta(u_0^2)-\delta K_0}\tag{12}$$

In a diatomic molecule the premise is Ehrenfest's theorem, and $w=0$ because the frame turns with the bond. Averaging $B_er_e^2/r^2$ gives

$$B_0=B_e\left(1-\frac{3au_0^2}{r_e}+\frac{3u_0^2}{r_e^2}\right).$$

The first two terms are $B_z$. The third is $B_e\epsilon/I$, as in (10) with one mode and $D=2\sqrt I$.

## Problem 6. Normal modes of a bent symmetric triatomic

A central atom of mass $M$ at $\mathbf R_0$ binds two atoms of mass $m$ at $\mathbf R_\pm$. The bond lengths are $r_\pm$, and the angle is $\theta$, with $\theta_e=2\beta$. Take

$$V=V_M(r_+)+V_M(r_-)+\tfrac12f_br_e^2\left(\frac{r_+r_-}{r_e^2}\right)^n(\theta-\theta_e)^2.\tag{13}$$

The exponent $n$ sets how the bending stiffness varies with the bond lengths. Find the modes, $u_0^2$ and $K_0$.

**Solution.** Put $p^2=1/(2m)$ and $g^2=p^2+1/M$, and use the mass-weighted Jacobi vectors

$$\mathbf S=\frac{\mathbf R_+-\mathbf R_-}{2p},\qquad \mathbf T=\frac{\frac12(\mathbf R_++\mathbf R_-)-\mathbf R_0}{g}.$$

Kinetic energy, angular momentum and inertia tensor about the centre of mass are those of two unit masses at $\mathbf S$ and $\mathbf T$. The bond vectors are $g\mathbf T\pm p\mathbf S$. Lay axis $A$ parallel to the line of the end atoms and axis $B$ along the bisector. Then

$$I_A=\frac{r_e^2\cos^2\beta}{g^2},\qquad I_B=\frac{r_e^2\sin^2\beta}{p^2},\qquad I_C=I_A+I_B.\tag{14}$$

Two Eckart conditions keep both vectors in the $AB$ plane. The third, $\mathbf S_e\times\Delta\mathbf S+\mathbf T_e\times\Delta\mathbf T=0$, is met by

$$\mathbf S=\left(\sqrt{I_B}+X,\ Q_3\sin\chi\right),\qquad \mathbf T=\left(Q_3\cos\chi,\ \sqrt{I_A}+Y\right),\qquad \tan\chi=\sqrt{I_A/I_B}.\tag{15}$$

Project the displacement of each bond vector along and across the bond, with $w_\pm>0$ opening the angle. With $N^2=p^2\cos^2\beta+g^2\sin^2\beta$,

$$\rho_\pm=pX\sin\beta+gY\cos\beta\pm NQ_3,\qquad w_\pm=pX\cos\beta-gY\sin\beta\pm\frac{\sin\beta\cos\beta}{MN}Q_3.\tag{16}$$

With $W=w_++w_-$ the quadratic potential is $V_2=\frac12f(\rho_+^2+\rho_-^2)+\frac12f_bW^2$. It contains neither $a$ nor $n$. The antisymmetric stretch has $\omega_3^2=2fN^2$. The symmetric modes have $\omega_1^2>\omega_2^2$, the eigenvalues of the matrix

$$F_{XX}=2p^2(f\sin^2\beta+2f_b\cos^2\beta),\qquad F_{YY}=2g^2(f\cos^2\beta+2f_b\sin^2\beta),$$

$$F_{XY}=2pg(f-2f_b)\sin\beta\cos\beta.$$

It is diagonalised by

$$X=Q_1\cos\gamma-Q_2\sin\gamma,\qquad Y=Q_1\sin\gamma+Q_2\cos\gamma,\qquad \tan\gamma=\frac{\omega_1^2-F_{XX}}{F_{XY}}.$$

Substitution in (16) defines coefficients $\ell_i$ and $t_i$ through $\rho_\pm=\ell_1Q_1+\ell_2Q_2\pm\ell_3Q_3$ and $w_\pm=t_1Q_1+t_2Q_2\pm t_3Q_3$. Then

$$u_0^2=\sum_i\ell_i^2\sigma_i,\qquad K_0=\frac1{2r_e}\sum_it_i^2\sigma_i.\tag{17}$$

## Problem 7. Corrections for the triatomic

Evaluate (10). Find the inertial defect $\Delta=I^C-I^A-I^B$ of the $B_z$ and of the $B_0$.

**Solution.** Put $\psi=\chi-\gamma$. Differentiating the inertia tensor of (15) gives these nonzero elements:

| | $Q_1$ | $Q_2$ |
|---|---|---|
| $D^{AA}/2\sqrt{I_A}$ | $\sin\gamma$ | $\cos\gamma$ |
| $D^{BB}/2\sqrt{I_B}$ | $\cos\gamma$ | $-\sin\gamma$ |
| $D^{CC}/2\sqrt{I_C}$ | $\cos\psi$ | $\sin\psi$ |

For the third mode, $D_3^{AB}=-2\sqrt{I_AI_B/I_C}$. The angular momentum $\Delta\mathbf S\times\dot{\mathbf S}+\Delta\mathbf T\times\dot{\mathbf T}$ lies along $C$ and gives $\zeta_{13}=\sin\psi$, $\zeta_{23}=-\cos\psi$. So $\Gamma_A=\Gamma_B=0$, and

$$\begin{aligned}\epsilon_A&=3(\sigma_1\sin^2\gamma+\sigma_2\cos^2\gamma+\sigma_3\sin^2\chi),\\ \epsilon_B&=3(\sigma_1\cos^2\gamma+\sigma_2\sin^2\gamma+\sigma_3\cos^2\chi),\\ \epsilon_C&=3(\sigma_1\cos^2\psi+\sigma_2\sin^2\psi),\\ \Gamma_C&=\sum_{i=1,2}\zeta_{i3}^2\frac{(\sigma_i-\sigma_3)^2}{\sigma_i+\sigma_3}.\end{aligned}\tag{18}$$

The mean positions form a planar rigid body, so $\Delta_z=0$. Therefore

$$\Delta_0=\epsilon_A+\epsilon_B-\epsilon_C+\Gamma_C=4\sum_{i=1,2}\zeta_{i3}^2\,\frac{\sigma_i^2+\sigma_i\sigma_3+\sigma_3^2}{\sigma_i+\sigma_3}>0.\tag{19}$$

No rigid triangle reproduces all three $B_0^\xi$.

## Problem 8. Mean bond length and angle of the triatomic

Find $r_z$ and $\theta_z$ for the potential (13). When does (11) hold?

**Solution.** Each bond turns through $\arctan[w/(r_e+\rho)]=w/r_e-\rho w/r_e^2+\dots$ Together with the expansion of $r$ in Problem 5, this gives the cubic potential

$$V_3=\frac f2\sum_\pm\left(\frac{\rho_\pm w_\pm^2}{r_e}-a\rho_\pm^3\right)+\frac{f_b}{r_e}\left[\frac n2W^2(\rho_++\rho_-)-W(\rho_+w_++\rho_-w_-)\right].\tag{20}$$

Its third derivatives with respect to the $Q_i$ are the $\phi_{ijk}$.

By (16), an equal shift of both $\rho_\pm$ at fixed $w_\pm$ is a combination of $X$ and $Y$. By Problem 1 the mean derivative of $V_2+V_3$ along it vanishes:

$$2f\left(\langle\rho\rangle_0+K_0-\tfrac32au_0^2\right)+(n-1)\frac{f_b}{r_e}\langle W^2\rangle_0=0.$$

Hence

$$r_z=r_e+\tfrac32au_0^2-K_0+(1-n)\,b,\qquad b=\frac{f_b\langle W^2\rangle_0}{2fr_e},\tag{21}$$

with $\langle W^2\rangle_0=4(t_1^2\sigma_1+t_2^2\sigma_2)$. The bending motion puts the mean tension $(1-n)fb$ on each bond. The premise of Problem 5 holds for $n=1$, and with it (11) and (12).

For the angle define $\kappa_s=\ell_1t_1\sigma_1+\ell_2t_2\sigma_2$ and $\kappa_a=\ell_3t_3\sigma_3$. Then $\langle\rho_\pm w_\pm\rangle_0=\kappa_s+\kappa_a$ and $\langle W(\rho_++\rho_-)\rangle_0=4\kappa_s$. An equal shift of both $w_\pm$ gives

$$2f_br_e\langle W\rangle_0+(2f-4f_b)(\kappa_s+\kappa_a)+4f_b(2n-1)\kappa_s=0,$$

$$\theta_z-\theta_e=\frac{\langle W\rangle_0}{r_e}=\frac{(2-f/f_b)(\kappa_s+\kappa_a)+(2-4n)\kappa_s}{r_e^2}.\tag{22}$$

## Problem 9. Rotational constants of model H₂O and D₂O

The masses are 1.007825 amu (H), 2.014102 amu (D) and 15.994915 amu (O). Use (13) with these assumed parameters: $r_e$ = 0.96 Å, $\theta_e$ = 105°, $f$ = 800 N/m, $f_b$ = 75 N/m, $a$ = 2.2 Å⁻¹ and $n$ = 1. All results below are those of this model. Compute $B_0$ from the full potential, then $B_z$ from $B_0$ and the quadratic part.

**Solution.** Problems 6 and 7 give:

| | H₂O | D₂O |
|---|---|---|
| $\omega_1/2\pi c$ (cm⁻¹) | 3756.7 | 2718.8 |
| $\omega_2/2\pi c$ (cm⁻¹) | 1647.9 | 1201.3 |
| $\omega_3/2\pi c$ (cm⁻¹) | 3813.3 | 2794.7 |
| $\gamma$ (degrees) | 39.94 | 42.16 |
| $\chi$ (degrees) | 35.87 | 34.44 |
| $\Delta_0$ (amu Å²) | 0.0462 | 0.0629 |

The harmonic and Coriolis sums are $-B_e^\xi\epsilon_\xi/I_\xi$ and $B_e^\xi\Gamma_\xi/I_\xi$, from (18). The cubic sum follows from (6) and (20). Then (3) gives $B_0$ and (9) gives $B_z$. In cm⁻¹:

| Axis | $B_e$ | $\frac12\sum\alpha^{\mathrm h}$ | $\frac12\sum\alpha^{\mathrm{Cor}}$ | $\frac12\sum\alpha^{\mathrm{cub}}$ | $B_0$ | $B_z$ |
|---|---|---|---|---|---|---|
| H₂O, $A$ | 27.573 | -1.269 | 0 | 0.733 | 28.110 | 26.841 |
| H₂O, $B$ | 14.418 | -0.361 | 0 | 0.378 | 14.401 | 14.040 |
| H₂O, $C$ | 9.467 | -0.072 | 0.012 | 0.250 | 9.278 | 9.218 |
| D₂O, $A$ | 15.339 | -0.521 | 0 | 0.298 | 15.562 | 15.041 |
| D₂O, $B$ | 7.215 | -0.128 | 0 | 0.137 | 7.206 | 7.078 |
| D₂O, $C$ | 4.907 | -0.027 | 0.004 | 0.094 | 4.836 | 4.813 |

In each row the harmonic and cubic sums have opposite signs, and $B_z$ lies below both $B_e$ and $B_0$.

## Problem 10. Structures of model H₂O and D₂O

(a) Derive structures from the $B_0$ and the $B_z$ of Problem 9. (b) Compare with (11) and (12). (c) Recover $a$ and $r_e$ from the two $r_z$ values. (d) Find what changes for $n=0$.

**Solution.** (a) For a rigid symmetric triangle with moments $I^\xi$, (14) inverts to

$$r^2=g^2I^A+p^2I^B,\qquad \tan\frac\theta2=\frac pg\sqrt{\frac{I^B}{I^A}}.\tag{23}$$

For the pair of axes $B,C$ put $I^A=I^C-I^B$. The structure obtained from the $B_0$ is called $r_0,\theta_0$.

| Axes used | $r_0$ (Å) | $\theta_0$ (degrees) | $r_z$ (Å) | $\theta_z$ (degrees) |
|---|---|---|---|---|
| H₂O, $A,B$ | 0.9570 | 105.57 | 0.9729 | 104.99 |
| H₂O, $B,C$ | 0.9705 | 103.49 | 0.9729 | 104.99 |
| D₂O, $A,B$ | 0.9578 | 105.43 | 0.9693 | 104.99 |
| D₂O, $B,C$ | 0.9681 | 103.86 | 0.9693 | 104.99 |

The $r_0$ structure depends on the pair chosen, because $\Delta_0\ne0$. For the $r_z$ structure the two pairs agree to the precision shown.

(b) From (17), (11) and (22):

| | H₂O | D₂O | $\delta$ |
|---|---|---|---|
| $u_0^2$ (Å²) | 0.004698 | 0.003419 | -0.001279 |
| $\frac32au_0^2$ (Å) | 0.01550 | 0.01128 | -0.00422 |
| $K_0$ (Å) | 0.00285 | 0.00209 | -0.00076 |
| $r_z$ (Å) | 0.97265 | 0.96919 | -0.00346 |
| $\theta_z-\theta_e$ (degrees) | -0.0095 | -0.0120 | -0.0026 |

The O–D bond is the shorter one. Its smaller stretching amplitude lowers $r_z$, and its smaller $K_0$ offsets part of that decrease.

To compare with (a) at first order, linearise (23):

$$r_z-r_e=\frac{r_e}{2}\left[\left(1-\frac{B_z^A}{B_e^A}\right)\cos^2\beta+\left(1-\frac{B_z^B}{B_e^B}\right)\sin^2\beta\right].$$

This gives 0.01265 Å for H₂O and 0.00919 Å for D₂O, equal to $\frac32au_0^2-K_0$ in both cases. The $r_z$ values of (a) exceed those of (11) by 0.00026 Å and 0.00013 Å. These differences come from the nonlinear terms of the inversion and are of order $\hbar^2$.

(c) Solve (12) for $a$ and (11) for $r_e$:

$$a=\frac23\,\frac{\delta r_z+\delta K_0}{\delta(u_0^2)},\qquad r_e=r_z-\tfrac32au_0^2+K_0.$$

The inputs are the $B_0$ of both isotopologues, the masses, the quadratic force field and a geometry for the corrections, here the assumed equilibrium one. The $A,B$ values of (a) give $a$ = 2.26 Å⁻¹ and $r_e$ = 0.9598 Å, against the assumed 2.2 Å⁻¹ and 0.96 Å. The deviations are due to the second-order differences found in (b).

(d) The exponent $n$ does not occur in $V_2$, so the correction $B_z-B_0$ in (9) is unchanged. By (21), each $r_z$ grows by $b$, which is 0.00107 Å for H₂O and 0.00078 Å for D₂O. The isotope shift $\delta r_z$ gains the term $\delta b$ and becomes -0.00375 Å, against -0.00346 Å from (12) for $n=1$.